# Cube-root growth of intermetallic layers fed through coarsening grain boundaries: verification in Python

```python
"""Growth of a compound layer fed through its grain boundaries.

Result under test: if grain width g = kappa*h, the thickness h obeys
    h^3 = h_start^3 + 3*K*t,   K = 2*delta*D_b*drive/kappa,
where delta is the boundary width, D_b the boundary tracer diffusivity
(taken as uniform across the layer, with jump correlation neglected) and
drive = (chemical potential drop of the mobile species)/(k_B*T).
Lengths are in nm, times in s, energies in eV. The parameters are round
model values and do not describe a particular pair of metals.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import erf

kB = boltzmann / charge
T = 423.0
delta = 0.5
kappa = 0.5
mu_drop = 0.10
D0_b, Q_b = 1e11, 0.70
D0_l, Q_l = 1e13, 1.20
k_react = 0.05
h_initial = 100.0
homogeneity = 0.01
hour = 3600.0


def diffusivity(prefactor, energy, temperature):
    return prefactor * np.exp(-energy / (kB * temperature))


def cube_constant(temperature):
    return (2 * delta * diffusivity(D0_b, Q_b, temperature)
            * mu_drop / (kB * temperature) / kappa)


D_b = diffusivity(D0_b, Q_b, T)
D_l = diffusivity(D0_l, Q_l, T)
drive = mu_drop / (kB * T)
K = cube_constant(T)


def ideal_thickness(seconds, start=0.0):
    return np.cbrt(start**3 + 3 * K * seconds)


def integrate(rate, start, seconds):
    solution = solve_ivp(rate, (0, seconds), [start], method="DOP853",
                         rtol=1e-9, atol=1e-10)
    assert solution.success
    return solution.y[0, -1]


def grow(seconds, start=1e-3, lattice=0, spread=0, reaction=0):
    """Thickness and local exponent with chosen extra effects switched on.

    The reaction rate is taken as linear in its drive, which holds only near
    equilibrium and so is rough for thin layers. Spreading is counted at the
    growing face only and put in series with the reaction for the whole flux.
    """
    def rate(t, h):
        grain = kappa * h
        layer = h / (lattice * D_l + 2 * delta * D_b / grain)
        # Spreading: largest drop on a disc of diameter g, with D_i = D_b.
        spreading = spread * grain**2 / (16 * delta * D_b)
        return drive / (layer + spreading + reaction / k_react)
    h = integrate(rate, start, seconds)
    return h, seconds * rate(seconds, h) / h


def network_drop(grain, storeys, interior, top=1.0):
    """Largest potential drop through staggered grains, unit withdrawal.

    Cells have unit size; boundaries are one cell wide with diffusivity 1.
    The last row is the reaction interface, along which atoms spread.
    """
    rows = storeys * grain
    D = np.full((rows, grain), float(interior))
    for s in range(storeys):
        D[s * grain:(s + 1) * grain, (s % 2) * (grain // 2)] = 1.0
        D[(s + 1) * grain - 1, :] = 1.0
    D[-1, :] = top
    label = np.arange(rows * grain).reshape(rows, grain)
    first = np.concatenate([label.ravel(), label[:-1].ravel()])
    second = np.concatenate([np.roll(label, -1, axis=1).ravel(),
                             label[1:].ravel()])
    flat = D.ravel()
    link = 2 * flat[first] * flat[second] / (flat[first] + flat[second])
    i = np.concatenate([first, second, first, second, label[0]])
    j = np.concatenate([first, second, second, first, label[0]])
    values = np.concatenate([link, link, -link, -link, D[0]])
    matrix = coo_matrix((values, (i, j)), shape=(flat.size, flat.size))
    source = np.zeros(flat.size)
    source[label[-1]] = -1.0
    return -spsolve(matrix.tocsc(), source).min()


# Boundary area share, counted on a hexagonal grain of unit width.
axis = np.linspace(-0.6, 0.6, 1501)
X, Y = np.meshgrid(axis, axis)
reach = np.maximum.reduce([np.abs(X * np.cos(a) + Y * np.sin(a))
                           for a in (0, np.pi / 3, 2 * np.pi / 3)])
thin = 0.02
counted_share = np.mean(reach[reach < 0.5] > 0.5 - thin / 2)
# The linear rule omits a relative term thin/2; counting adds pixel error.
assert abs(counted_share / (2 * thin) - 1) < 0.04

# Network: double grain and height at fixed boundary width, then height only.
drop_base = network_drop(20, 2, 1e-7)
drop_scaled = network_drop(40, 2, 1e-7)
drop_fixed = network_drop(20, 4, 1e-7)
drop_column = network_drop(20, 1, 1e-7)
for value, grain, storeys in ((drop_base, 20, 2), (drop_scaled, 40, 2),
                              (drop_fixed, 20, 4), (drop_column, 20, 1)):
    path = grain**2 * (storeys + (storeys - 1) / 4 + 1 / 8)
    assert abs(value / path - 1) < 2e-3
assert abs(drop_scaled / drop_base - 4) < 0.01
assert drop_fixed / drop_base < 2.1

# Lattice and boundary act in parallel when the end faces are equipotential.
# Half of the last link lies in the fast end row and has no resistance.
parallel = network_drop(20, 1, 0.02, top=1e6)
assert abs(parallel / (19.5 * 20 / (1 + 0.02 * 19)) - 1) < 1e-3

# Cube law by direct integration, and the exponent for g proportional to h^m.
t_ref = 100 * hour
h_ref = ideal_thickness(t_ref)
assert abs(grow(t_ref)[0] / h_ref - 1) < 1e-6
assert abs(grow(t_ref, h_initial)[0]
           / ideal_thickness(t_ref, h_initial) - 1) < 1e-6
exponents = {}
for m in (0.0, 0.5, 1.0):
    ends = [integrate(lambda t, h: h**(-1 - m), 1.0, t) for t in (1e7, 1e8)]
    exponents[m] = np.log10(ends[1] / ends[0])
    assert abs(exponents[m] - 1 / (2 + m)) < 1e-3

# Grains that coarsen by their own clock, started away from the final ratio.
C_clock, B_clock, t_clock = 1.0, 0.75, 1e6


def clock_grain(t):
    return np.cbrt(27.0 + B_clock * t)


h_clock = integrate(lambda t, h: C_clock / (h * clock_grain(t)), 1.0, t_clock)
clock_ratio = clock_grain(t_clock) / h_clock
clock_exponent = t_clock * C_clock / (h_clock**2 * clock_grain(t_clock))
assert abs(clock_ratio - np.sqrt(B_clock / (3 * C_clock))) < 2e-3
assert abs(clock_exponent - 1 / 3) < 2e-3

# Frozen columns of local width kappa*z: add slices and their growth times.
slices = 4000
dz = h_ref / slices
z = (np.arange(slices) + 0.5) * dz
resistance = np.cumsum(kappa * z * dz / (2 * delta * D_b))
frozen_time = np.sum(resistance * dz / drive)
assert abs(h_ref**3 / (6 * K * frozen_time) - 1) < 1e-3


# Storage: full diffusion equation in a growing layer, diffusivity 1/h.
def stefan_constant(width):
    root = brentq(lambda x: np.sqrt(np.pi) * x * np.exp(x * x) * erf(x)
                  - width, 1e-6, 2)
    return 2 * root**2


wide = 0.3
cells = 80
y = np.linspace(0, 1, cells + 1)
dy = y[1]


def front_speed(c, h):
    return -wide * (3 * c[-1] - 4 * c[-2] + c[-3]) / (2 * dy) / h**2


def moving_layer(t, state):
    h = state[-1]
    c = np.concatenate([[1.0], state[:-1], [0.0]])
    speed = front_speed(c, h)
    curvature = (c[2:] - 2 * c[1:-1] + c[:-2]) / dy**2
    slope = (c[2:] - c[:-2]) / (2 * dy)
    change = curvature / h**3 + y[1:-1] * speed / h * slope
    return np.append(change, speed)


pde = solve_ivp(moving_layer, (0, 1e4), np.append(1 - y[1:-1], 1.0),
                method="BDF", rtol=1e-7, atol=1e-9)
assert pde.success
last = pde.y[:, -1]
pde_constant = last[-1]**2 * front_speed(
    np.concatenate([[1.0], last[:-1], [0.0]]), last[-1])
assert abs(pde_constant / stefan_constant(wide) - 1) < 2e-3
storage_shift = stefan_constant(homogeneity) / homogeneity - 1
assert abs(storage_shift / (-homogeneity / 3) - 1) < 0.02

# Limits: spreading keeps the exponent, lattice and reaction change it.
h_spread, n_spread = grow(t_ref, spread=1)
assert abs(n_spread - 1 / 3) < 1e-6
assert abs(h_spread / h_ref - (1 + kappa / 8)**(-1 / 3)) < 1e-6
n_late = grow(1e14, lattice=1)[1]
n_early = grow(10.0, reaction=1)[1]
assert abs(n_late - 0.5) < 0.005 and abs(n_early - 1) < 0.01

# Apparent activation energy of the ideal cube-law thickness at fixed time.
T_low, T_high = T - 5, T + 5
apparent = (np.log(cube_constant(T_high) / cube_constant(T_low)) / 3
            / (1 / (kB * T_low) - 1 / (kB * T_high)))
assert abs(apparent - (Q_b - kB * T) / 3) < 1e-4


def crossover(temperature):
    return (2 * delta * diffusivity(D0_b, Q_b, temperature)
            / (kappa * diffusivity(D0_l, Q_l, temperature)))


def percent(value, reference):
    return 100 * (value / reference - 1)


print(f"temperature {T:.0f} K, k_B T {kB*T:.5f} eV")
print(f"boundary width {delta} nm, grain/thickness ratio {kappa}")
print(f"potential drop {mu_drop:.2f} eV, drop/k_B T {drive:.4f}")
print(f"boundary prefactor {D0_b:.1e} nm^2/s, energy {Q_b:.2f} eV")
print(f"lattice prefactor {D0_l:.1e} nm^2/s, energy {Q_l:.2f} eV")
print(f"D boundary {D_b:.2f} nm^2/s, D lattice {D_l:.5f} nm^2/s")
print(f"cube-law constant K {K:.1f} nm^3/s")
print("time h | h nm | g nm | area share | eV/nm | rate nm/s")
for hours in (1, 10, 100, 1000):
    h = ideal_thickness(hours * hour)
    print(f"{hours} | {h:.1f} | {kappa*h:.1f} | {2*delta/(kappa*h):.3e}"
          f" | {mu_drop/h:.3e} | {K/h**2:.3e}")
print(f"main result at 100 h: {h_ref:.1f} nm = {h_ref/1000:.3f} um")
print(f"parabola fixed at 100 h, at 1000 h: {h_ref*np.sqrt(10):.1f} nm")
print(f"hexagon, width/grain {thin}: counted share {counted_share:.5f}")
print(f"network drop, grain 20, height 40 cells: {drop_base:.2f}")
print(f"grain and height doubled: drop times {drop_scaled/drop_base:.4f}")
print(f"only height doubled: drop times {drop_fixed/drop_base:.4f}")
for m, value in exponents.items():
    print(f"g as h^{m}: integrated time exponent {value:.5f}")
print(f"own clock (B={B_clock}, C={C_clock}): g/h {clock_ratio:.4f}")
print(f"own clock: time exponent {clock_exponent:.4f}")
print(f"frozen columns: time to {h_ref:.1f} nm {frozen_time/hour:.2f} h")
print(f"frozen columns: thickness at 100 h {np.cbrt(6*K*t_ref):.1f} nm")
print(f"storage test, range {wide}: PDE h^2 dh/dt {pde_constant:.5f}")
print(f"storage test: similarity value {stefan_constant(wide):.5f}")
print(f"assumed range {homogeneity}: K shift {100*storage_shift:.3f} %")
print(f"assumed start {h_initial:.0f} nm, reaction k {k_react} nm/s")
effects = (("start", dict(start=h_initial)), ("lattice", dict(lattice=1)),
           ("spreading (D_i = D_b)", dict(spread=1)),
           ("reaction", dict(reaction=1)))
for name, options in effects:
    h, n = grow(t_ref, **options)
    print(f"{name}, 100 h: h shift {percent(h, h_ref):+.3f} %, exponent {n:.4f}")
for hours in (1, 100, 1000):
    h, n = grow(hours * hour, h_initial, 1, 1, 1)
    shift = percent(h, ideal_thickness(hours * hour))
    print(f"all four, {hours} h: {h:.1f} nm, {shift:+.2f} %, exponent {n:.4f}")
print(f"lattice crossover at {T:.0f} K: {crossover(T):.0f} nm")
print(f"lattice crossover at {T+50:.0f} K: {crossover(T+50):.0f} nm")
h_reaction = np.sqrt(2 * delta * D_b / (kappa * k_react))
print(f"reaction crossover, linear rate law {h_reaction:.1f} nm")
print(f"late lattice exponent {n_late:.4f}, early reaction {n_early:.4f}")
print(f"apparent activation energy, ideal cube law {apparent:.4f} eV")
print(f"drop per 0.3 nm jump / k_B T at 100 h: {drive*0.3/h_ref:.2e}")
print("PASS")
```

It prints:

```
temperature 423 K, k_B T 0.03645 eV
boundary width 0.5 nm, grain/thickness ratio 0.5
potential drop 0.10 eV, drop/k_B T 2.7434
boundary prefactor 1.0e+11 nm^2/s, energy 0.70 eV
lattice prefactor 1.0e+13 nm^2/s, energy 1.20 eV
D boundary 457.03 nm^2/s, D lattice 0.05044 nm^2/s
cube-law constant K 2507.6 nm^3/s
time h | h nm | g nm | area share | eV/nm | rate nm/s
1 | 300.3 | 150.2 | 6.660e-03 | 3.330e-04 | 2.781e-02
10 | 647.0 | 323.5 | 3.091e-03 | 1.546e-04 | 5.991e-03
100 | 1393.9 | 696.9 | 1.435e-03 | 7.174e-05 | 1.291e-03
1000 | 3003.0 | 1501.5 | 6.660e-04 | 3.330e-05 | 2.781e-04
main result at 100 h: 1393.9 nm = 1.394 um
parabola fixed at 100 h, at 1000 h: 4407.9 nm
hexagon, width/grain 0.02: counted share 0.03960
network drop, grain 20, height 40 cells: 950.00
grain and height doubled: drop times 4.0000
only height doubled: drop times 2.0526
g as h^0.0: integrated time exponent 0.50000
g as h^0.5: integrated time exponent 0.40000
g as h^1.0: integrated time exponent 0.33333
own clock (B=0.75, C=1.0): g/h 0.5003
own clock: time exponent 0.3337
frozen columns: time to 1393.9 nm 50.02 h
frozen columns: thickness at 100 h 1756.2 nm
storage test, range 0.3: PDE h^2 dh/dt 0.27363
storage test: similarity value 0.27362
assumed range 0.01: K shift -0.332 %
assumed start 100 nm, reaction k 0.05 nm/s
start, 100 h: h shift +0.012 %, exponent 0.3332
lattice, 100 h: h shift +1.915 %, exponent 0.3396
spreading (D_i = D_b), 100 h: h shift -2.001 %, exponent 0.3333
reaction, 100 h: h shift -0.941 %, exponent 0.3397
all four, 1 h: 263.3 nm, -12.34 %, exponent 0.3772
all four, 100 h: 1377.9 nm, -1.14 %, exponent 0.3445
all four, 1000 h: 3047.4 nm, +1.48 %, exponent 0.3465
lattice crossover at 423 K: 18122 nm
lattice crossover at 473 K: 4251 nm
reaction crossover, linear rate law 135.2 nm
late lattice exponent 0.4983, early reaction 0.9992
apparent activation energy, ideal cube law 0.2212 eV
drop per 0.3 nm jump / k_B T at 100 h: 5.90e-04
PASS
```
